# Berry-phase shift between tight-binding Bloch conventions, with application to ferroelectric polarization: a program that tests the result

```python
"""Berry phases of tight-binding bands in two Bloch conventions.

Result under test, for each reciprocal direction alpha (modulo 2 pi):
    phase_II = phase_I - 2 pi sum_j s_j nbar_j
phase_I  : Bloch sums carry exp(i k.(R + tau_j)), with orbital positions
phase_II : Bloch sums carry exp(i k.R), without orbital positions
s_j      : reduced coordinate of orbital j along alpha
nbar_j   : Brillouin-zone average of the occupied weight on orbital j, per spin
Reduced wave vectors kappa run from 0 to 1. Lengths in nm, energies in eV.
"""
import numpy as np
from scipy.constants import e, k as k_boltzmann, epsilon_0

TWO_PI = 2 * np.pi


def wrapped(angle):
    return (angle + np.pi) % TWO_PI - np.pi


def bloch_hamiltonian(kappa, onsite, hops, phase_positions):
    """Each hop (i, j, R, t) means <cell 0, i|H|cell R, j> = t."""
    n = len(onsite)
    h = np.zeros((len(kappa), n, n), complex)
    h[:, range(n), range(n)] = onsite
    for i, j, cell, t in hops:
        offset = np.array(cell) + phase_positions[j] - phase_positions[i]
        term = t * np.exp(1j * TWO_PI * (kappa @ offset))
        h[:, i, j] += term
        h[:, j, i] += term.conj()
    return h


def string_phase(onsite, hops, phase_positions, n_occ=1, axis=0,
                 base=(0.0,), n_k=2000):
    """Discrete Berry phase, mean orbital occupations and gap on one k string."""
    pos = np.array(phase_positions, float)
    kappa = np.tile(np.array(base, float), (n_k, 1))
    kappa[:, axis] = np.arange(n_k) / n_k
    energy, vec = np.linalg.eigh(bloch_hamiltonian(kappa, onsite, hops, pos))
    occ = vec[:, :, :n_occ]
    closing = np.exp(-1j * TWO_PI * pos[:, axis])[None, :, None] * occ[:1]
    path = np.concatenate([occ, closing])
    links = np.linalg.det(np.einsum('kia,kib->kab', path[:-1].conj(), path[1:]))
    phase = -np.angle(np.prod(links / abs(links)))
    weights = (abs(occ) ** 2).sum(axis=2).mean(axis=0)
    return phase, weights, energy[:, n_occ].min() - energy[:, n_occ - 1].max()


# ---- General test: two dimensions, three orbitals, two occupied bands ----
onsite_2d = [-3.0, -2.0, 3.0]
hops_2d = [(0, 1, (0, 0), 0.5), (0, 2, (0, 0), 0.7), (1, 2, (0, 0), -0.6),
           (2, 0, (1, 0), 0.4), (2, 1, (0, 1), 0.5), (1, 0, (1, 1), 0.3),
           (0, 0, (1, 0), 0.2), (2, 2, (0, 1), -0.3)]
pos_2d = np.array([[0.10, 0.20], [0.45, -0.30], [0.70, 0.60]])
shift_2d, predicted_2d = [], []
for axis in (0, 1):
    rows_I, rows_II, weights_2d = [], [], []
    for transverse in np.arange(24) / 24:
        base = [transverse, transverse]
        p1, _, _ = string_phase(onsite_2d, hops_2d, pos_2d, 2, axis, base, 400)
        p2, w2, gap2 = string_phase(onsite_2d, hops_2d, 0 * pos_2d, 2, axis,
                                    base, 400)
        assert gap2 > 1.0
        rows_I.append(p1)
        rows_II.append(p2)
        weights_2d.append(w2)
    shift_2d.append(wrapped(np.unwrap(rows_II).mean() - np.unwrap(rows_I).mean()))
    nbar_2d = np.mean(weights_2d, axis=0)
    predicted_2d.append(wrapped(-TWO_PI * pos_2d[:, axis] @ nbar_2d))
    # tolerance: discrete links carry an error of order 1/n_k^2
    assert abs(wrapped(shift_2d[-1] - predicted_2d[-1])) < 1e-3

# ---- Cation-anion chain: orbital 0 = cation at 0, orbital 1 = anion ----
a = 0.50              # period
area = 0.066          # cross-section per chain, nm^2
half_split = 2.8      # site energies are +half_split and -half_split
t_mid = 1.2           # hopping at bond length a/2
decay = 0.10          # hopping decay length
u_polar = -0.04       # anion displacement from the midpoint
spin = 2
to_uC = e * 1e18 * 100        # one e/nm^2 in uC/cm^2


def chain(u, half=half_split):
    t_in, t_out = t_mid * np.exp(-u / decay), t_mid * np.exp(u / decay)
    hops = [(0, 1, (0,), t_in), (1, 0, (1,), t_out)]
    return [half, -half], hops, np.array([[0.0], [0.5 + u / a]])


def relabelled(u):
    """Same crystal; the anion is assigned to the next cell's list."""
    onsite, hops, pos = chain(u)
    new_hops = [(0, 1, (1,), hops[0][3]), (1, 0, (0,), hops[1][3])]
    return onsite, new_hops, pos - np.array([[0.0], [1.0]])


def open_chain(u, cells, field=0.0):
    """Occupied states and site positions; field in V/nm, electron charge -e."""
    onsite, hops, pos = chain(u)
    x = (np.arange(cells)[:, None] * a + pos[:, 0] * a).ravel()
    bonds = np.tile([hops[0][3], hops[1][3]], cells)[:-1]
    h = np.diag(np.tile(onsite, cells) + field * x)
    h = h + np.diag(bonds, 1) + np.diag(bonds, -1)
    return np.linalg.eigh(h)[1][:, :cells], x


def chain_dipole(u, cells, field=0.0):
    """Dipole in e nm: cation cores +2, anion cores 0, two electrons per cell."""
    occ, x = open_chain(u, cells, field)
    return 2 * x[::2].sum() - spin * x @ (occ ** 2).sum(axis=1)


path_u = np.linspace(0, u_polar, 9)
phase_I, phase_II, phase_alt, nbar, s_path = [], [], [], [], []
for u in path_u:
    onsite, hops, pos = chain(u)
    p1, w1, gap = string_phase(onsite, hops, pos)
    p2, w2, _ = string_phase(onsite, hops, 0 * pos)
    assert np.allclose(w1, w2, atol=1e-10)
    onsite_r, hops_r, pos_r = relabelled(u)
    p1r, _, _ = string_phase(onsite_r, hops_r, pos_r)
    p2r, _, _ = string_phase(onsite_r, hops_r, 0 * pos_r)
    assert abs(wrapped(p1r - p1)) < 1e-5
    assert abs(wrapped(p2r - p2 - TWO_PI * w1[1])) < 1e-5
    phase_I.append(p1)
    phase_II.append(p2)
    phase_alt.append(p2r)
    nbar.append(w1)
    s_path.append(pos[:, 0])
phase_I, phase_II, phase_alt = map(np.unwrap, (phase_I, phase_II, phase_alt))
if phase_I[0] < 0:
    phase_I = phase_I + TWO_PI
nbar, s_path = np.array(nbar), np.array(s_path)
shift = -TWO_PI * (s_path * nbar).sum(axis=1)
assert np.max(abs(wrapped(phase_II - phase_I - shift))) < 1e-5

# Rigid translation moves phase I by 2 pi times the reduced displacement
onsite, hops, pos = chain(u_polar)
moved, _, _ = string_phase(onsite, hops, pos + 0.13)
assert abs(wrapped(moved - phase_I[-1] - TWO_PI * 0.13)) < 1e-5

# ---- Real-space roads to the same centres and occupations ----
cells = 40
occ, x = open_chain(u_polar, cells)
cell_index = np.repeat(np.arange(cells), 2)
centres = np.linalg.eigvalsh(occ.T @ (x[:, None] * occ))
centre_projected = centres[cells // 2] % a
cell_centres = np.linalg.eigvalsh(occ.T @ (cell_index[:, None] * occ))
centre_I = phase_I[-1] / TWO_PI * a
assert abs(wrapped(TWO_PI * centre_projected / a - phase_I[-1])) < 1e-5
assert abs(wrapped(TWO_PI * cell_centres[cells // 2] - phase_II[-1])) < 1e-5
density = (occ ** 2).sum(axis=1)
assert np.allclose(density[cells:cells + 2], nbar[-1], atol=1e-8)
added_dipole = chain_dipole(u_polar, cells + 1) - chain_dipole(u_polar, cells)
centre_dipole = (-added_dipole / spin) % a
assert abs(wrapped(TWO_PI * centre_dipole / a - phase_I[-1])) < 1e-5

# ---- Closed pump cycle: the same nonzero integer in both conventions ----
cycle_I, cycle_II = [], []
pump_pos = np.array([[0.0], [0.35]])
for theta in np.linspace(0, TWO_PI, 81):
    on = [np.cos(theta), -np.cos(theta)]
    hp = [(0, 1, (0,), 1 + 0.6 * np.sin(theta)),
          (1, 0, (1,), 1 - 0.6 * np.sin(theta))]
    cycle_I.append(string_phase(on, hp, pump_pos, n_k=300)[0])
    cycle_II.append(string_phase(on, hp, 0 * pump_pos, n_k=300)[0])
pump_I = np.ptp(np.unwrap(cycle_I)[[0, -1]]) / TWO_PI
pump_II = np.ptp(np.unwrap(cycle_II)[[0, -1]]) / TWO_PI
signed_I = (np.unwrap(cycle_I)[-1] - np.unwrap(cycle_I)[0]) / TWO_PI
signed_II = (np.unwrap(cycle_II)[-1] - np.unwrap(cycle_II)[0]) / TWO_PI
assert abs(signed_I - signed_II) < 1e-6 and abs(pump_I - 1) < 1e-6
assert abs(pump_II - 1) < 1e-6

# ---- Polarization changes from the midpoint to the polar position ----
quantum = spin * to_uC / area


def change(phases):
    return -quantum * (phases[-1] - phases[0]) / TWO_PI


p_true, p_bare, p_alt = change(phase_I), change(phase_II), change(phase_alt)
p_coordinate = change(-shift)
s_anion, n_anion = s_path[:, 1], nbar[:, 1]
p_motion = -quantum * n_anion.mean() * 0 - quantum * (
    (n_anion[0] + n_anion[-1]) / 2 * (s_anion[-1] - s_anion[0]))
p_transfer = -quantum * (s_anion[0] + s_anion[-1]) / 2 * (n_anion[-1] - n_anion[0])
assert abs(p_bare + p_coordinate - p_true) < 1e-3
assert abs(p_motion + p_transfer - p_coordinate) < 1e-9
dipole_mid = chain_dipole(0.0, cells + 1) - chain_dipole(0.0, cells)
p_from_dipoles = (added_dipole - dipole_mid) / (area * a) * to_uC
assert abs(p_from_dipoles - p_true) < 1e-3
effective_charge = p_true / to_uC * area * a / u_polar

# ---- Sizes of neglected effects ----
d_assumed = 0.02      # off-diagonal position element, opposite on the two bonds
signs = np.tile([d_assumed, -d_assumed], cells)[:-1]
x_full = np.diag(x) + np.diag(signs, 1) + np.diag(signs, -1)
new_centre = np.linalg.eigvalsh(occ.T @ x_full @ occ)[cells // 2]
centre_change = new_centre - centres[cells // 2]
rho = occ @ occ.T
m = cells             # index of a cation site in the middle of the chain
bond_formula = 2 * d_assumed * (rho[m, m + 1] - rho[m + 1, m + 2])
assert abs(centre_change - bond_formula) < 1e-7
p_offdiag = abs(quantum * centre_change / a)


def polar_value(half):
    on, hp, ps = chain(u_polar, half)
    phase = string_phase(on, hp, ps, n_k=400)[0] % TWO_PI
    return -quantum * (phase / TWO_PI - 0.5)


t_side = 0.2
cosines = np.cos(TWO_PI * (np.arange(8) + 0.5) / 8)
p_side = np.mean([polar_value(half_split + 2 * t_side * (cx + cy))
                  for cx in cosines for cy in cosines])
level_change = 0.25
p_level = polar_value(half_split + level_change) - polar_value(half_split)

field_MV = 1.0
field = field_MV * 1e6 / 1e7          # V/nm
dipole_field = (chain_dipole(u_polar, cells + 1, field)
                - chain_dipole(u_polar, cells, field))
p_electronic = (dipole_field - added_dipole) / (area * a) * to_uC
assert p_electronic > 0
eps_rough = 30.0
p_dielectric = epsilon_0 * (eps_rough - 1) * field * 1e9 * 100
temperature = 358.0
thermal = np.exp(-gap * e / (2 * k_boltzmann * temperature))
film = 10.0
assert field * film < gap

print(f"2D test, measured shifts: {shift_2d[0]:.4f}, {shift_2d[1]:.4f} rad")
print(f"2D test, predicted shifts: {predicted_2d[0]:.4f}, {predicted_2d[1]:.4f} rad")
print(f"period a = {a:.2f} nm; area per chain = {area:.3f} nm^2")
print(f"site energies = +/-{half_split:.2f} eV; hopping at a/2 = {t_mid:.2f} eV")
print(f"hopping decay length = {decay:.2f} nm; displacement u = {u_polar:.2f} nm")
print(f"polar hoppings: in cell {hops[0][3]:.4f}, to next cell {hops[1][3]:.4f} eV")
print(f"band gap, polar chain = {gap:.3f} eV")
for name, q in (("midpoint", 0), ("polar", -1)):
    print(f"{name}: anion s = {s_anion[q]:.4f}")
    print(f"{name}: nbar cation = {nbar[q, 0]:.5f}, anion = {nbar[q, 1]:.5f}")
    print(f"{name}: phase I = {phase_I[q]:.5f} rad")
    print(f"{name}: phase II = {phase_II[q]:.5f} rad")
    print(f"{name}: predicted shift II - I = {shift[q]:.5f} rad")
print(f"polar centre from phase I = {centre_I:.6f} nm")
print(f"polar centre from projected position = {centre_projected:.6f} nm")
print(f"polar centre from added-cell dipole = {centre_dipole:.6f} nm")
print(f"polarization quantum = {quantum:.2f} uC/cm^2")
print(f"polarization change, phase I = {p_true:.3f} uC/cm^2")
print(f"polarization change, open-chain dipoles = {p_from_dipoles:.3f} uC/cm^2")
print(f"bare phase II part = {p_bare:.3f} uC/cm^2")
print(f"occupation-coordinate part = {p_coordinate:.3f} uC/cm^2")
print(f"  of which orbital motion, at end-point mean occupation = {p_motion:.3f} uC/cm^2")
print(f"  of which charge transfer, at end-point mean coordinate = {p_transfer:.3f} uC/cm^2")
print(f"bare phase II, anion relabelled = {p_alt:.3f} uC/cm^2")
print(f"mean effective anion charge = {effective_charge:.3f} e")
print(f"pumped integer: I = {signed_I:.4f}, II = {signed_II:.4f}")
print(f"assumed off-diagonal position element = {d_assumed:.3f} nm")
print(f"its polarization effect, magnitude = {p_offdiag:.3f} uC/cm^2")
print(f"assumed transverse hopping = {t_side:.2f} eV")
print(f"polarization change with it = {p_side:.3f} uC/cm^2")
print(f"effect of +/-{level_change:.2f} eV wider site levels = {p_level:.3f} uC/cm^2")
print(f"field = {field_MV:.1f} MV/cm; rough permittivity = {eps_rough:.0f}")
print(f"electronic response of chain = {p_electronic:.3f} uC/cm^2")
print(f"whole dielectric response, rough = {p_dielectric:.3f} uC/cm^2")
print(f"thermal factor exp(-gap/2kT) at {temperature:.0f} K = {thermal:.1e}")
print(f"voltage across {film:.0f} nm film = {field * film:.2f} V")
print("all good")
```

It prints:

```
2D test, measured shifts: 2.7398, 0.4887 rad
2D test, predicted shifts: 2.7398, 0.4887 rad
period a = 0.50 nm; area per chain = 0.066 nm^2
site energies = +/-2.80 eV; hopping at a/2 = 1.20 eV
hopping decay length = 0.10 nm; displacement u = -0.04 nm
polar hoppings: in cell 1.7902, to next cell 0.8044 eV
band gap, polar chain = 5.937 eV
midpoint: anion s = 0.5000
midpoint: nbar cation = 0.06638, anion = 0.93362
midpoint: phase I = 3.14159 rad
midpoint: phase II = 0.20854 rad
midpoint: predicted shift II - I = -2.93305 rad
polar: anion s = 0.4200
polar: nbar cation = 0.08574, anion = 0.91426
polar: phase I = 2.48920 rad
polar: phase II = 0.07654 rad
polar: predicted shift II - I = -2.41267 rad
polar centre from phase I = 0.198084 nm
polar centre from projected position = 0.198084 nm
polar centre from added-cell dipole = 0.198084 nm
polarization quantum = 485.51 uC/cm^2
polarization change, phase I = 50.411 uC/cm^2
polarization change, open-chain dipoles = 50.411 uC/cm^2
bare phase II part = 10.200 uC/cm^2
occupation-coordinate part = 40.211 uC/cm^2
  of which orbital motion, at end-point mean occupation = 35.886 uC/cm^2
  of which charge transfer, at end-point mean coordinate = 4.325 uC/cm^2
bare phase II, anion relabelled = 19.601 uC/cm^2
mean effective anion charge = -2.596 e
pumped integer: I = -1.0000, II = -1.0000
assumed off-diagonal position element = 0.020 nm
its polarization effect, magnitude = 6.020 uC/cm^2
assumed transverse hopping = 0.20 eV
polarization change with it = 50.843 uC/cm^2
effect of +/-0.25 eV wider site levels = -1.482 uC/cm^2
field = 1.0 MV/cm; rough permittivity = 30
electronic response of chain = 0.133 uC/cm^2
whole dielectric response, rough = 2.568 uC/cm^2
thermal factor exp(-gap/2kT) at 358 K = 1.6e-42
voltage across 10 nm film = 1.00 V
all good
```
